# Site Energies and a Dissociation Barrier from UBI-QEP: test program

```python
"""UBI-QEP site energies and dissociation barrier of a diatomic AB.

Result under test (energies in kcal/mol, heats positive):
  atom in an n-fold site:   Q_n = Q0 (2 - 1/n)
  upright AB, A end down:   Q_AB = Q0A^2 / (D + Q0A/n)
  barrier from adsorbed AB: E_s = (D + Q_AB - QA - QB + P)/2,
                            P = QA QB/(QA + QB)
Q0: on-top atomic heat; QA, QB: atomic heats in the n-fold site;
D: gas bond energy of AB. A bond index is x = exp(-(r - r0)/a), and
the indices sum to one. The factor 1/2 is a postulated interpolation
between the molecule and the state where A and B share the index.
"""
import numpy as np
from scipy.optimize import minimize
from scipy import constants

SCALE = 100.0  # keeps the optimizer's objective of order one


def site_energy_from_distances(q0, n, r0=1.8, a=0.4):
    """Minimize the summed Morse energy over n distances, total index 1."""
    def distances(t):
        weights = np.exp(t - t.max())
        return r0 - a * np.log(weights / weights.sum())

    def energy(t):
        u = np.exp(-(distances(t) - r0) / a)
        return q0 * np.sum(u**2 - 2 * u) / SCALE

    start = np.linspace(-0.7, 0.9, n)
    best = minimize(energy, start, method="BFGS", options={"gtol": 1e-7})
    return -SCALE * best.fun, distances(best.x) - r0


def best_sharing(depths):
    """Largest binding of Morse bonds whose non-negative indices sum to 1."""
    depths = np.asarray(depths, dtype=float)
    count = len(depths)
    best = minimize(
        lambda x: np.sum(depths * (x**2 - 2 * x)) / SCALE,
        np.full(count, 1.0 / count),
        jac=lambda x: 2 * depths * (x - 1) / SCALE,
        method="SLSQP", bounds=[(0, 1)] * count,
        constraints={"type": "eq", "fun": lambda x: np.sum(x) - 1,
                     "jac": lambda x: np.ones(count)},
        options={"ftol": 1e-13, "maxiter": 500})
    assert abs(best.x.sum() - 1) < 1e-8
    return -SCALE * best.fun, best.x


def molecular_heat(q0a, d, n):
    return q0a**2 / (d + q0a / n)


def barrier_formula(qa, qb, d, qab):
    return 0.5 * (d + qab - qa - qb + qa * qb / (qa + qb))


QA, QB, D, N = 150.0, 100.0, 240.0, 3
Q0A = QA / (2 - 1 / N)
Q0B = QB / (2 - 1 / N)
print(f"Input QA, QB, D: {QA:.1f}, {QB:.1f}, {D:.1f} kcal/mol; n = {N}")
print(f"On-top heats Q0A, Q0B: {Q0A:.2f}, {Q0B:.2f} kcal/mol")

# Site energies from actual bond distances
for n in range(1, 5):
    numeric, stretch = site_energy_from_distances(Q0A, n)
    formula = Q0A * (2 - 1 / n)
    assert abs(numeric - formula) < 1e-4
    assert np.allclose(stretch, 0.4 * np.log(n), atol=1e-4)
    print(f"A, n={n}: numerical {numeric:.2f}, formula {formula:.2f} kcal/mol")

# Upright molecule, and the limit where its A-B index vanishes
for q0, d, n in [(90, 240, 1), (90, 240, 3), (60, 110, 2), (50, 200, 4)]:
    total, _ = best_sharing([q0] * n + [d])
    assert abs(total - d - molecular_heat(q0, d, n)) < 1e-3
weak_total, weak_x = best_sharing([90] * 3 + [40])
assert weak_x[-1] < 1e-4 and abs(weak_total - 150) < 1e-3

# Sharing state for several pairs of atomic heats
for qa, qb in [(150, 100), (80, 80), (170, 60)]:
    total, x = best_sharing([qa, qb])
    assert abs(total - (qa + qb - qa * qb / (qa + qb))) < 1e-3
    assert abs(x[0] - qa / (qa + qb)) < 1e-4


def numerical_levels(d):
    """Levels relative to gas AB; B may also bind to its own n metal atoms."""
    total, x = best_sharing([Q0A] * N + [Q0B] * N + [d])
    assert x[N:2 * N].sum() < 1e-3  # upright geometry is the optimum
    shared, shared_x = best_sharing([QA, QB])
    return d - total, d - shared, d - QA - QB, x, shared_x


e_mol, e_shared, e_atoms, x_mol, x_shared = numerical_levels(D)
QAB = molecular_heat(Q0A, D, N)
P = QA * QB / (QA + QB)
E_s = barrier_formula(QA, QB, D, QAB)
E_g = E_s - QAB
dH = D + QAB - QA - QB
E_rec = (P - dH) / 2
top = e_mol + 0.5 * (e_shared - e_mol)
assert abs(-e_mol - QAB) < 1e-3
assert abs((top - e_mol) - E_s) < 2e-3
assert abs(top - E_g) < 2e-3
assert abs((top - e_atoms) - E_rec) < 2e-3

print(f"Molecule: total A-metal index {x_mol[:N].sum():.4f}, "
      f"A-B index {x_mol[-1]:.4f}")
print(f"Q_AB, A end down, n=1: {molecular_heat(Q0A, D, 1):.2f} kcal/mol")
print(f"Q_AB, A end down, n=3: {QAB:.2f} kcal/mol")
print(f"Q_AB, B end down, n=3: {molecular_heat(Q0B, D, 3):.2f} kcal/mol")
print(f"Sharing state: indices of A, B {x_shared[0]:.3f}, {x_shared[1]:.3f}")
print(f"Sharing penalty P: {P:.2f} kcal/mol")
print("Levels relative to gas AB (numerical), kcal/mol:")
print(f"  adsorbed AB {e_mol:.2f}; sharing state {e_shared:.2f}")
print(f"  barrier top {top:.2f}; separated atoms {e_atoms:.2f}")
print(f"Reaction energy from adsorbed AB, dH: {dH:.2f} kcal/mol")
print(f"Barrier from adsorbed AB, E_s: {E_s:.2f} kcal/mol")
kj_per_kcal = constants.calorie
ev_per_kcal = 1000 * constants.calorie / (constants.N_A * constants.e)
print(f"  = {E_s * kj_per_kcal:.1f} kJ/mol = {E_s * ev_per_kcal:.3f} eV")
print(f"Barrier from gas level, E_g: {E_g:.2f} kcal/mol")
print(f"Recombination barrier: {E_rec:.2f} kcal/mol")
print(f"E_s without interpolation (phi=1): {e_shared - e_mol:.2f} kcal/mol")

# Sharing state with every metal contact counted separately
strict, strict_x = best_sharing([Q0A] * N + [Q0B] * N)
assert abs(strict - QA) < 1e-3
strict_level = D - strict
print(f"Separate contacts: sharing level {strict_level:.2f} kcal/mol, "
      f"B index {abs(strict_x[N:].sum()):.3f}")
print(f"  E_s would be {0.5 * (strict_level - e_mol):.2f} kcal/mol")

# Range of the barrier formula as the gas bond energy changes
print("D, Q_AB, dH, raw E_s, raw recombination, limited E_s (kcal/mol):")
for d in (140.0, 240.0, 300.0):
    mol, shared, atoms, _, _ = numerical_levels(d)
    heat = molecular_heat(Q0A, d, N)
    change = d + heat - QA - QB
    raw = barrier_formula(QA, QB, d, heat)
    middle = 0.5 * (mol + shared)
    assert abs(middle - mol - raw) < 2e-3
    assert (middle >= mol) == (change >= -P)
    assert (middle >= atoms) == (change <= P)
    limited = max(0.0, change, raw)
    print(f"  {d:.0f}, {heat:.2f}, {change:.2f}, {raw:.2f}, "
          f"{middle - atoms:.2f}, {limited:.2f}")

print("finished without a failed check")
```

Running it gives:

```
Input QA, QB, D: 150.0, 100.0, 240.0 kcal/mol; n = 3
On-top heats Q0A, Q0B: 90.00, 60.00 kcal/mol
A, n=1: numerical 90.00, formula 90.00 kcal/mol
A, n=2: numerical 135.00, formula 135.00 kcal/mol
A, n=3: numerical 150.00, formula 150.00 kcal/mol
A, n=4: numerical 157.50, formula 157.50 kcal/mol
Molecule: total A-metal index 0.3333, A-B index 0.6667
Q_AB, A end down, n=1: 24.55 kcal/mol
Q_AB, A end down, n=3: 30.00 kcal/mol
Q_AB, B end down, n=3: 13.85 kcal/mol
Sharing state: indices of A, B 0.600, 0.400
Sharing penalty P: 60.00 kcal/mol
Levels relative to gas AB (numerical), kcal/mol:
  adsorbed AB -30.00; sharing state 50.00
  barrier top 10.00; separated atoms -10.00
Reaction energy from adsorbed AB, dH: 20.00 kcal/mol
Barrier from adsorbed AB, E_s: 40.00 kcal/mol
  = 167.4 kJ/mol = 1.735 eV
Barrier from gas level, E_g: 10.00 kcal/mol
Recombination barrier: 20.00 kcal/mol
E_s without interpolation (phi=1): 80.00 kcal/mol
Separate contacts: sharing level 90.00 kcal/mol, B index 0.000
  E_s would be 60.00 kcal/mol
D, Q_AB, dH, raw E_s, raw recombination, limited E_s (kcal/mol):
  140, 47.65, -62.35, -1.18, 61.18, 0.00
  240, 30.00, 20.00, 40.00, 20.00, 40.00
  300, 24.55, 74.55, 67.27, -7.27, 74.55
finished without a failed check
```
